\section*{Two-frequency capacitance correction for leaky oxides and its failure with interface states}

\section{The measurement and the question}

A capacitance meter connected to a metal--oxide--silicon capacitor measures one complex admittance and reports it as a capacitance $C'$ in parallel with a conductance. If the oxide leaks and the substrate or contact adds a series resistance, $C'$ changes with frequency even when the capacitor itself does not. Readings at two frequencies can remove both disturbances, provided that the capacitor and its leakage are the same at both. Interface states break this condition, because they exchange charge with the silicon at a finite rate. What does the corrected value then mean?

All quantities are per unit gate area, signals are small and vary as $e^{+j\omega t}$, and $s=j\omega$, $x=\omega^2$. Subscripts 1 and 2 on readings, and on $\omega$ and $x$, denote the higher and the lower frequency. The meter reports $C'$ and the dissipation factor $D$ through
\begin{equation}
\frac1Z=\omega C'(D+j),\qquad
Z=\frac{D-j}{\omega C'(1+D^2)} .
\label{meter}
\end{equation}

\section{The correction}

\paragraph{Theorem 1.} Let a capacitance $C>0$ be shunted by a conductance $G\ge0$, with a resistance $R$ in series, all three independent of frequency. Then
\begin{equation}
C=\frac{\omega_1^2C_1'(1+D_1^2)-\omega_2^2C_2'(1+D_2^2)}
{\omega_1^2-\omega_2^2}.
\label{correction}
\end{equation}

\paragraph{Proof.} The impedance is
\begin{equation}
Z=R+\frac1{G+j\omega C}
=R+\frac{G-j\omega C}{G^2+\omega^2C^2}.
\end{equation}
The resistance enters only the real part. Equating the imaginary part to that of \eqref{meter} gives
\begin{equation}
\frac{\omega C}{G^2+\omega^2C^2}=\frac1{\omega C'(1+D^2)} .
\end{equation}
Define the series capacitance $C_s=-1/(\omega\,\mathrm{Im}Z)=C'(1+D^2)$. Inverting the last equation and multiplying by $\omega$ gives
\begin{equation}
F(x)\equiv xC_s=\frac{G^2+\omega^2C^2}{C}=xC+\frac{G^2}{C}.
\label{line}
\end{equation}
This is a straight line in $x$. Subtracting its values at the two frequencies removes $G^2/C$, and division by $x_1-x_2$ gives \eqref{correction}. $\square$

The intercept gives the leakage, and the real part of $Z$ then gives the resistance at either frequency:
\begin{equation}
G^2=C\,[F(x_2)-x_2C],\qquad
R=\frac{D_i}{\omega_iC_i'(1+D_i^2)}-\frac{G}{G^2+\omega_i^2C^2}.
\label{GR}
\end{equation}
Four readings determine three unknowns, so the two values of $R$ must agree. This is a necessary condition for the three-element model. Section 6 shows that near agreement does not validate it.

\section{What interface states add}

Take p-type silicon in depletion. A state has hole occupancy $h$, captures holes at the rate $\kappa p_s$ per empty state and emits them at the rate $e$:
\begin{equation}
\dot h=\kappa p_s(1-h)-eh .
\end{equation}
Here $p_s$ is the surface hole density and $\kappa=\sigma v$ is the capture cross-section times the thermal speed. Let $\tau=1/(\kappa p_s)$ at the bias point. Equilibrium requires $e=(1-h)/(h\tau)$, so the total relaxation rate is $1/\tau+e=1/(h\tau)$. The emission rate stays fixed during the signal. A change $\delta\psi$ in band bending changes the hole density by $\delta p_s/p_s=-q\,\delta\psi/kT$, and linearization gives
\begin{equation}
\left(j\omega+\frac1{h\tau}\right)\delta h=\frac{1-h}{\tau}\frac{\delta p_s}{p_s}
\;\Rightarrow\;
\delta h=-\frac{h(1-h)}{1+j\omega\tau h}\,\frac{q\,\delta\psi}{kT}.
\end{equation}

Let the density of states $D_{it}$ and $\kappa$ be constant over the few $kT$ that contribute. Since $dh/dE=h(1-h)/kT$, the energy integral becomes an integral over $h$. The charge response $-q\int D_{it}\,\delta h\,dE$, divided by $\delta\psi$ and multiplied by $j\omega$, is the admittance
\begin{equation}
Y_{it}=j\omega C_{it}\int_0^1\frac{dh}{1+j\omega\tau h}
=\frac{C_{it}}{\tau}\ln(1+j\omega\tau),\qquad C_{it}=q^2D_{it}.
\label{states}
\end{equation}
It is a sum of relaxations with positive weights and relaxation times $\tau h$. Its real part is a loss: charge that lags the voltage dissipates energy.

The depletion capacitance $C_d$ lies in parallel with $Y_{it}$, and the oxide capacitance $C_{ox}$ in series with both. The leakage is assumed to be supplied by majority carriers that remain in equilibrium with the bulk, and not through the interface states, so the surface potential follows from charge balance. The leakage conductance $G$ therefore shunts the whole stack. It is taken as constant, an approximation whose effect is estimated in Section 7. Two reference capacitances are
\begin{equation}
C_\infty=\frac{C_{ox}C_d}{C_{ox}+C_d},\qquad
C_0=\frac{C_{ox}(C_d+C_{it})}{C_{ox}+C_d+C_{it}},
\end{equation}
for frozen states and for states that follow fully. The first is needed to find $C_d$, and from it the depletion width or doping.

\section{The form of the impedance}

Consider first $N$ discrete relaxations with distinct times; equal times are merged. A continuous distribution is a limit of such sums.

\paragraph{Lemma 1.} Let $T(s)=g+sc+\sum_k s\Delta_k/(1+s\tau_k)$ with $g\ge0$ and $c,\Delta_k,\tau_k>0$. Then
\begin{equation}
\frac1{T(s)}=\frac{A_0}{s}+\sum_i\frac{A_i}{s+a_i},\qquad
a_i,A_i>0,\qquad A_0+\sum_iA_i=\frac1c ,
\end{equation}
where $A_0=0$ if $g>0$, and $A_0=1/T'(0)>0$ if $g=0$.

\paragraph{Proof.} For real $s$ between poles, $T'=c+\sum_k\Delta_k/(1+s\tau_k)^2>0$. Just right of each pole $T\to-\infty$, and just left of it $T\to+\infty$. Hence $T$ has one zero between adjacent poles and one left of the lowest pole, since $T\to-\infty$ as $s\to-\infty$. Right of the highest pole it rises from $-\infty$ to $T(0)=g\ge0$, which gives one more zero, located at $s=0$ if $g=0$. These are $N+1$ zeros, the full degree of the numerator, so all are simple. The residues of $1/T$ are $1/T'>0$. Since $s/T\to1/c$ at large $s$, their sum is $1/c$. $\square$

\paragraph{Lemma 2.} The stack without leakage has the admittance
\begin{equation}
Y_{st}=sC_\infty+\sum_k\frac{s\Delta_k}{1+s\tau_k},\qquad \Delta_k,\tau_k>0 .
\end{equation}

\paragraph{Proof.} The semiconductor admittance has the form $T$ with $g=0$ and $c=C_d$. By Lemma 1, adding the oxide impedance $1/(sC_{ox})$ gives a stack impedance $B_0/s+\sum_iB_i/(s+b_i)$ with positive coefficients. Put
\begin{equation}
W(s)=sZ_{st}=B_0+\sum_i\frac{B_is}{s+b_i},\qquad
W'=\sum_i\frac{B_ib_i}{(s+b_i)^2}>0 .
\end{equation}
Between adjacent poles $W$ rises from $-\infty$ to $+\infty$ and has one zero. Between the highest pole and $s=0$ it rises from $-\infty$ to $B_0>0$ and has one more. This accounts for all $N$ zeros, at $s=-\rho_k<0$. The residues $r_k=1/W'(-\rho_k)$ of $1/W$ are positive. At large $s$, $W\to B_0+\sum B_i=1/C_{ox}+1/C_d=1/C_\infty$. Thus $1/W=C_\infty+\sum_kr_k/(s+\rho_k)$. Multiplying by $s$ and setting $\tau_k=1/\rho_k$, $\Delta_k=r_k/\rho_k$ gives the claim. $\square$

Adding $G$ to $Y_{st}$ gives the form of Lemma 1 again, now with $c=C_\infty$. The measured impedance is therefore
\begin{equation}
Z=R+\frac{A_0}{s}+\sum_i\frac{A_i}{s+a_i},\qquad
A_0+\sum_iA_i=\frac1{C_\infty}.
\label{Z}
\end{equation}

\section{Why the correction fails}

Let $C_x$ denote the right-hand side of \eqref{correction}, whatever device is measured.

\paragraph{Theorem 2.} For the stack with constant $G$ and $R$,
\begin{equation}
C_\infty\le C_x\le C_s(\omega_1).
\label{bounds}
\end{equation}
If at least one discrete state relaxes with a finite, nonzero time, then $C_x>C_\infty$. Without leakage, also $C_x\le C_0$.

\paragraph{Proof.} From \eqref{Z}, with $u_i=x/(x+a_i^2)$,
\begin{equation}
S\equiv\frac1{C_s}=-\omega\,\mathrm{Im}Z=A_0+\sum_iA_iu_i .
\end{equation}
Because $x\,du_i/dx=u_i(1-u_i)$, the slope of $F=x/S$ is
\begin{equation}
F'=\frac{S-xS'}{S^2}
=\frac{A_0+\sum_iA_iu_i^2}{(A_0+\sum_iA_iu_i)^2}.
\label{slope}
\end{equation}
The Cauchy--Schwarz inequality gives
\begin{equation}
\Bigl(A_0+\sum_iA_iu_i\Bigr)^2\le
\Bigl(A_0+\sum_iA_i\Bigr)\Bigl(A_0+\sum_iA_iu_i^2\Bigr),
\end{equation}
so $F'\ge C_\infty$. Since $C_x=[F(x_1)-F(x_2)]/(x_1-x_2)$ is the mean of $F'$ over the interval, the lower bound follows.

Equality needs all $u_i$ equal, and equal to one if $A_0>0$. The latter is impossible for finite $x$ and $a_i>0$. Equality thus leaves a single term in \eqref{Z}: either $A_0/s$, a pure capacitor, or $A_1/(s+a_1)$, which is $C=1/A_1$ shunted by $G=a_1/A_1$. With $N\ge1$ relaxing states there are $N+1\ge2$ terms, so the inequality is strict.

Each $u_i$ rises with $x$, so $C_s$ cannot rise with frequency. Writing
\begin{equation}
C_x=C_s(\omega_1)-\frac{x_2[C_s(\omega_2)-C_s(\omega_1)]}{x_1-x_2}
\end{equation}
gives the upper bound. Without leakage, $A_0=1/Y_{st}'(0)=1/C_0$. Since $u_i^2\le u_i$, \eqref{slope} gives $F'\le1/S\le1/A_0=C_0$. $\square$

For a continuous distribution the limit preserves the weak inequalities. The example below has a clearly nonzero excess.

The result is not the parallel capacitance at the higher frequency either. Let $C_i$ and $G_i$ be the device's own parallel capacitance and conductance at $\omega_i$, with $R$ excluded. Then $F(x_i)=x_iC_i+G_i^2/C_i$, and subtracting $C_1$ from $C_x$ gives
\begin{equation}
C_x-C_1=\frac{\omega_2^2(C_1-C_2)}{\omega_1^2-\omega_2^2}
+\frac{G_1^2/C_1-G_2^2/C_2}{\omega_1^2-\omega_2^2}.
\label{parts}
\end{equation}
The first term comes from the change in capacitance. The second, called the loss term below, comes from the change in $G_i^2/C_i$, to which both conductance and capacitance contribute.

\paragraph{A false leak.} Inserting $C_x$ into \eqref{GR} gives the inferred conductance
\begin{equation}
G_x^2=C_x\,\frac{x_1x_2[C_s(\omega_2)-C_s(\omega_1)]}{x_1-x_2}\ge0 .
\label{false}
\end{equation}
Interface states without any leakage therefore yield a real, positive apparent leak. The sign of the intercept cannot expose them.

\section{Two cases and the limits}

\paragraph{One relaxation, no leakage.} Let $Y_{st}/s=C_\infty+\Delta/(1+s\tau')$, with $\Delta=C_0-C_\infty$. Put $y=x\tau'^2$ and $y_0=C_0/C_\infty$. Since $S=\mathrm{Re}(s/Y_{st})$,
\begin{equation}
S=\mathrm{Re}\frac{1+j\omega\tau'}{C_0+j\omega\tau'C_\infty}
=\frac{C_0+C_\infty y}{C_0^2+C_\infty^2y}
=\frac{y_0+y}{C_\infty(y_0^2+y)} .
\end{equation}
With $(y_0^2+y)/(y_0+y)=1+y_0(y_0-1)/(y_0+y)$ and $\omega_0^2=y_0/\tau'^2$,
\begin{equation}
F=C_\infty x+\frac{\Delta\,x}{1+x/\omega_0^2}.
\end{equation}
The difference of the last fraction at $x_1$ and $x_2$ has numerator $\Delta(x_1-x_2)$ over the product of denominators. Hence
\begin{equation}
C_x=C_\infty+\frac{C_0-C_\infty}
{(1+\omega_1^2/\omega_0^2)(1+\omega_2^2/\omega_0^2)} .
\end{equation}
Both frequencies far below $\omega_0$ give $C_0$; a high enough $\omega_1$ gives $C_\infty$. If $\omega_2\ll\omega_0\ll\omega_1$, the capacitance is nearly $C_\infty$, but \eqref{false} gives the false leak $G_x\simeq\omega_2\sqrt{C_\infty\Delta}$. A correct capacitance does not certify the other elements.

\paragraph{Low frequencies with leakage.} Let $m_1=\sum\Delta_k\tau_k$ and $m_2=\sum\Delta_k\tau_k^2$. Expanding Lemma 2 gives $C(\omega)=C_0-m_2x$ and a total conductance $G+m_1x$ to first order in $x$. Therefore
\begin{equation}
F=\frac{G^2}{C_0}+x\left(C_0+\frac{2Gm_1}{C_0}
+\frac{G^2m_2}{C_0^2}\right)+O(x^2).
\label{low}
\end{equation}
The bracket is the low-frequency limit of $C_x$. It exceeds $C_0$, hence every parallel capacitance the device has at any frequency. The cross term arises because \eqref{line} contains the square of the total conductance. Low frequency alone is thus not enough in general; $\omega\tau_k\ll1$ together with $G\tau_k\ll C_0$ suffices for $C_x\simeq C_0$.

In this limit both resistance values tend to $R+1/G-1/G_x$, because $\mathrm{Re}Z\to R+1/G$. They agree with each other while both are wrong.

\section{A thin oxide on silicon}

Take a metal gate, $1.6$ nm of SiO$_2$, fully ionized doping $N=5\times10^{17}$ cm$^{-3}$, band bending $\psi_s=0.15$ V and $T=300$ K. Further, $D_{it}=10^{12}$ cm$^{-2}$eV$^{-1}$, $\sigma=10^{-16}$ cm$^2$, $v=10^7$ cm/s, $G=0.3$ S/cm$^2$ and $R=0.1\ \Omega\,$cm$^2$, or 1 k$\Omega$ for a gate of $10^{-4}$ cm$^2$.

For the depletion layer, multiplying Poisson's equation by twice the potential gradient and integrating gives the surface charge magnitude
\begin{equation}
Q=\sqrt{2q\epsilon NV_T(e^{-\nu}+\nu-1)},\qquad
\nu=\psi_s/V_T,\quad V_T=kT/q .
\end{equation}
Its derivative with respect to $\psi_s$ is
\begin{equation}
C_d=\sqrt{\frac{q\epsilon N}{2V_T(e^{-\nu}+\nu-1)}}\,(1-e^{-\nu}).
\end{equation}
In $\mu$F/cm$^2$, $C_{ox}=2.158$, $C_d=0.576$, $C_{it}=0.160$, $C_\infty=0.4548$ and $C_0=0.5491$. The surface hole density is $1.51\times10^{15}$ cm$^{-3}$, so $\tau=0.66\ \mu$s. Between 100 kHz and 1 MHz, $\omega\tau$ rises from 0.42 to 4.2: the states relax between the two frequencies.

The meter reads $C'=0.4063$ and $D=0.4815$ at 1 MHz, and $C'=0.5117$ and $D=0.9708$ at 100 kHz. The factors $C'(1+D^2)$ are 0.5005 and 0.9939, and since $\omega_1^2/\omega_2^2=100$,
\begin{equation}
C_x=\frac{100(0.5005)-0.9939}{99}=0.4955\ \mu\mathrm{F/cm^2},
\end{equation}
or 49.55 pF for the gate of $10^{-4}$ cm$^2$. This is 9.0\% above $C_\infty$. With the states removed and all else fixed, the same procedure returns $0.4548\ \mu$F/cm$^2$ and the true leakage. With the states kept and the leakage removed, it reports a false leak of 0.10 S/cm$^2$.

The device's own capacitance at 1 MHz is $0.4869\ \mu$F/cm$^2$. In \eqref{parts} the capacitance term is only $-0.0006$, while the loss term is $+0.0092\ \mu$F/cm$^2$. The conductance rises from 0.311 to 0.511 S/cm$^2$, and this rise causes nearly all the difference from $C_1$.

Removing the oxide in series gives an equivalent width $\epsilon/C_d$ of 16.1 nm instead of 18.0 nm. At fixed band bending $N\propto C_d^2$, so the inferred doping is too high by $(17.98/16.11)^2-1\approx25\%$.

The two inferred resistances are $0.12$ and $-0.05\ \Omega\,$cm$^2$; the negative value exposes the failure. At 20 and 10 kHz the warning nearly disappears: they are 0.2036 and 0.2032, both twice the true value. Yet $C_x=0.585\ \mu$F/cm$^2$, 6\% above $C_0$. To second order in $\omega$, \eqref{states} gives $Y_{it}=j\omega C_{it}+xC_{it}\tau/2$. At low frequency the fraction $C_{ox}/(C_{ox}+C_d+C_{it})$ of the stack voltage reaches the states, and the dissipated power varies as its square, so $m_1=[C_{ox}/(C_{ox}+C_d+C_{it})]^2C_{it}\tau/2$. The cross term in \eqref{low} is then about $0.032\ \mu$F/cm$^2$, most of the excess of 0.036.

A third frequency tests the straight line \eqref{line} directly. The pair 1000/300 kHz gives $0.491\ \mu$F/cm$^2$ and the pair 300/100 kHz gives 0.546, where one network would give a single value. This test also weakens at low frequency: the pairs 100/20 and 20/10 kHz differ by only 1\%.

Going to 10 and 1 MHz brings $C_x$ to about 0.8\% above $C_\infty$, but the inferred leak is 0.87 S/cm$^2$. A lead inductance of $0.5\ \mu$H would shift this $C_x$ by 10\%, against 0.1\% for the original pair. Fewer states are the better remedy here. For the original pair, with other settings fixed, the excess is 0.9\% at $D_{it}=10^{11}$ and 0.09\% at $10^{10}$ cm$^{-2}$eV$^{-1}$. The last value is below the 0.19\% worst-case shift from reading errors of 0.1\% in $C'$ and 0.001 in $D$.

\paragraph{Relation to real devices.} The chosen $D_{it}$ is roughly that of a poorly passivated interface; good hydrogen annealing can lower it by one or two orders of magnitude. The leakage is chosen to make its effect visible. Few holes reach the surface in depletion, and their direct tunnelling through 1.6 nm of oxide would give a conductance smaller by orders of magnitude. So large a leak would need another path, such as defects or the interface states themselves. The failure of the correction does not depend on it: without leakage $C_x$ is still 7.4\% above $C_\infty$. Real interfaces have laterally varying band bending; a Gaussian spread of 52 mV, acting on $\tau$ alone, raises $C_x$ by 1.1\%; if it also acts on the depletion capacitance, in independent patches, $C_x$ rises by 4.1\% and the averaged $C_\infty$ by 4.3\%, leaving an excess of 8.8\% over that average. How the leakage depends on the internal voltages matters most at low frequency: at 20 and 10 kHz the excess over $C_0$ is 6.5\% for constant $G$, 2.2\% if the leakage follows the oxide voltage and 7.9\% if it follows the surface potential, all with the same static conductance. For the original pair these two cases change $C_x$ by $-0.9\%$ and $+0.3\%$. Sending a tenth of the leakage through the states, modelled as one level, lowers it by 0.3\%. That one-level model has an excess of only 2.4\% to begin with, so it shows the direction of the effect and not its size. For the continuous distribution, with each level coupled to the gate in proportion to its capacitance, a tenth of the leakage lowers $C_x$ by 0.5\%, and all of it reduces the excess from 9\% to about 5\%. In equilibrium surface electrons are negligible beside holes (a gate of low work function, such as aluminium, injects electrons through so thin an oxide and can raise their density by many orders of magnitude, which the model does not include), the doping is about 2\% of the valence-band density of states, and the depletion charge gives an oxide field of 0.42 MV/cm, far below a rough breakdown field of 10 MV/cm. Uncertainty in the capture cross-section is not included; it moves $\tau$, and with it the frequencies at which the correction fails and the size of the error at a given pair of frequencies: for the original pair the excess is 1.1\% at $\sigma=10^{-17}$ cm$^2$ and 21\% at $10^{-15}$ cm$^2$. Full ionization is also an idealization: at this doping some acceptors in the bulk are neutral, which at fixed band bending lowers the surface hole density and lengthens $\tau$. With an acceptor level 45 meV above the valence band about 78\% are ionized, $\tau$ becomes $0.85\ \mu$s, the excess falls from 9.0\% to 7.4\% and the doping error from 25\% to 20\%. The remaining values are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
oxide 1.6 nm, doping 5.0e+17 cm^-3, T 300 K
band bending 0.15 V, Dit 1.0e+12 cm^-2 eV^-1
capture cross-section 1.0e-16 cm2, speed 1.0e+07 cm/s
leak 0.3 S/cm2, series R 0.1 ohm cm2, area 1e-04 cm2
series R of this device 1000 ohm
Cox 2.1582, Cd 0.5762, Cit 0.1602 uF/cm2
surface holes 1.510e+15 cm^-3, tau 0.6621 us
frozen Cinf 0.4548, static Clf 0.5491 uF/cm2
1000 kHz: w tau 4.1601, meter C' 0.4063 uF/cm2, D 0.4815
  device C 0.4869 uF/cm2, G 0.5110 S/cm2, C'(1+D^2) 0.5005 uF/cm2
100 kHz: w tau 0.4160, meter C' 0.5117 uF/cm2, D 0.9708
  device C 0.5446 uF/cm2, G 0.3108 S/cm2, C'(1+D^2) 0.9939 uF/cm2
no states: Cx 0.4548 uF/cm2, leak 0.3000 S/cm2
with states: Cx 0.4955 uF/cm2 = 49.55 pF
  excess over Cinf 8.95 %
  dispersion part -0.00058 uF/cm2
  loss part 0.00919 uF/cm2
states, no leak: Cx 0.4886 uF/cm2, false leak 0.1044 S/cm2
eps/Cd true 17.979 nm, inferred 16.107 nm
pair kHz: Cx uF/cm2, leak S/cm2, R high, R low ohm cm2
  10000/1000: 0.4585, 0.8715, 0.1000, 0.0569
  1000/300: 0.4910, 0.4275, 0.1091, 0.0178
  1000/100: 0.4955, 0.3122, 0.1212, -0.0515
  300/100: 0.5461, 0.3107, 0.1603, 0.1044
  100/20: 0.5784, 0.3080, 0.1974, 0.1862
  20/10: 0.5847, 0.3096, 0.2036, 0.2032
Dit 1e+10 cm^-2 eV^-1: excess 0.086 %
Dit 1e+11 cm^-2 eV^-1: excess 0.864 %
Dit 1e+12 cm^-2 eV^-1: excess 8.952 %
neglected effects, change of Cx:
  band-bending spread 51.7 mV: 1.11 %
  leak follows oxide voltage: -0.92 %
  10 % of leak through states, one level: -0.32 %
  lead 0.5 uH, 1000/100 kHz: 0.101 %
  lead 0.5 uH, 10000/1000 kHz: 10.07 %
  meter 0.1 % in C', 0.001 in D, worst: 0.19 %
surface electrons/holes 4.4e-11 (ni 1e+10 cm^-3)
doping/valence-band density 0.017 (Nv 3e+19 cm^-3)
oxide field from depletion charge 0.416 MV/cm
\end{verbatim}
